# Twist Curvature, Drude Weight and k-Point Error in One-Dimensional Metals and Insulators: a numerical check

```python
"""
Result under test: the curvature of the ground-state energy E(theta) of a ring
with respect to the twist theta gives the Drude weight D = pi * L * E''.
D stays finite in a clean metal. In a band insulator it falls as exp(-kappa*N),
with the same kappa as the error of an N-point k mesh.

Symbols: L sites, N two-site cells, hopping t = 1 (unit of energy), site
energies +-Delta, neighbour repulsion V, spinless electrons of charge -1,
hbar = e = site spacing = 1. A twist theta shifts each site momentum by
A = theta/L and each cell momentum by theta/N.
sinh(kappa/2) = Delta/(2t); kappa is a decay rate per cell.
"""
from itertools import combinations
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import eigsh

mp.mp.dps = 80
DELTA = 1.0
REPULSION = 1.0
STEP = 0.02          # twist step of the finite differences


# ---------- exact diagonalization of interacting rings ----------
def build_ring(sites, particles, repulsion, stagger):
    """Forward-hopping matrix and diagonal energies in the occupation basis."""
    states = [sum(1 << s for s in occ)
              for occ in combinations(range(sites), particles)]
    index = {state: i for i, state in enumerate(states)}
    rows, cols, vals = [], [], []
    diagonal = np.zeros(len(states))
    for col, state in enumerate(states):
        for site in range(sites):
            nxt = (site + 1) % sites
            if not (state >> site) & 1:
                continue
            diagonal[col] += stagger * (-1) ** site
            if (state >> nxt) & 1:
                diagonal[col] += repulsion
            else:
                rows.append(index[state ^ (1 << site) ^ (1 << nxt)])
                cols.append(col)
                # fermion sign for the hop across the end of the ordering
                vals.append((-1.0) ** (particles - 1) if nxt == 0 else 1.0)
    dim = len(states)
    forward = csr_matrix((vals, (rows, cols)), shape=(dim, dim))
    return sites, forward, diagonal


def hamiltonian(ring, theta):
    sites, forward, diagonal = ring
    phase = np.exp(-1j * theta / sites)
    return (-(phase * forward + forward.T / phase) + diags(diagonal)).tocsr()


def dh_da(ring, a):
    """Derivative of H with respect to A, as a dense matrix."""
    _, forward, _ = ring
    phase = np.exp(-1j * a)
    return (1j * phase * forward - 1j * forward.T / phase).toarray()


def ground_energy(ring, theta):
    matrix = hamiltonian(ring, theta)
    dim = matrix.shape[0]
    if dim < 300:
        return np.linalg.eigvalsh(matrix.toarray())[0]
    start = np.random.default_rng(1).normal(size=dim).astype(complex)
    return float(np.real(eigsh(matrix, k=1, which='SA', v0=start, ncv=40,
                               return_eigenvectors=False)[0]))


def curvature(ring):
    """E''(0); E is even in theta by reflection."""
    return 2 * (ground_energy(ring, STEP) - ground_energy(ring, 0.0)) / STEP**2


def twist_harmonics(ring):
    """E(0), twist average and first Fourier coefficient from 8 twists."""
    half = [ground_energy(ring, 2 * np.pi * j / 8) for j in range(5)]
    energies = np.array(half + half[3:0:-1])
    angles = 2 * np.pi * np.arange(8) / 8
    return energies[0], energies.mean(), np.mean(energies * np.cos(angles))


def perturbation_drude(ring):
    """Drude weight from the second-order sum over all excited states."""
    sites, forward, _ = ring
    energy, vec = np.linalg.eigh(hamiltonian(ring, 0.0).toarray())
    ground = vec[:, 0]
    second = (forward + forward.T).toarray()
    diamagnetic = np.real(ground.conj() @ second @ ground)
    elements = vec.conj().T @ (dh_da(ring, 0.0) @ ground)
    virtual = 2 * np.sum(np.abs(elements[1:])**2 / (energy[1:] - energy[0]))
    return np.pi * (diamagnetic - virtual) / sites, np.pi * diamagnetic / sites


def pulse_drude(ring, a=1e-3, duration=400.0, dt=0.1):
    """Lasting and initial current after a field pulse, as weights."""
    sites = ring[0]
    ground = np.linalg.eigh(hamiltonian(ring, 0.0).toarray())[1][:, 0]
    energy, vec = np.linalg.eigh(hamiltonian(ring, a * sites).toarray())
    times = np.arange(int(round(duration / dt))) * dt
    amplitude = np.exp(-1j * np.outer(energy, times))
    amplitude *= (vec.conj().T @ ground)[:, None]
    current_op = vec.conj().T @ (-dh_da(ring, a) / sites) @ vec
    current = np.real(np.sum(amplitude.conj() * (current_op @ amplitude), axis=0))
    window = 1 - np.cos(2 * np.pi * times / duration)
    lasting = np.sum(window * current) / np.sum(window)
    return -np.pi * lasting / a, -np.pi * current[0] / a


# ---------- filled band of the ionic chain ----------
def band_energy(cells, theta):
    """Sum of the lower band over the twisted mesh, high precision."""
    total = mp.mpf(0)
    for n in range(cells):
        k = (2 * mp.pi * n + theta) / cells
        total -= mp.sqrt(mp.mpf(DELTA)**2 + 2 + 2 * mp.cos(k))
    return total


kappa = 2 * mp.asinh(mp.mpf(DELTA) / 2)
binomials = [mp.mpf(1)]
for j in range(400):
    binomials.append(binomials[-1] * (mp.mpf(1) / 2 - j) / (j + 1))


def band_coefficient(r):
    """Fourier coefficient of the lower band from the binomial series."""
    return -mp.exp(kappa / 2) * mp.fsum(
        binomials[j] * binomials[j + r] * mp.exp(-kappa * (2 * j + r))
        for j in range(120))


def band_curvature(cells):
    h = mp.mpf(10)**(-8)
    return (band_energy(cells, h) - 2 * band_energy(cells, mp.mpf(0))
            + band_energy(cells, -h)) / h**2


print(f"Delta = {DELTA:.1f} t, V = {REPULSION:.1f} t, kappa = {float(kappa):.6f} per cell")
bulk = band_coefficient(0)
print(f"band energy per cell, infinite ring = {float(bulk):.8f} t")

# Fourier series of the twisted mesh sum, at a general twist
angle = mp.mpf('0.7')
series = 4 * bulk + 8 * mp.fsum(band_coefficient(4 * m) * mp.cos(m * angle)
                                for m in range(1, 21))
assert abs(series - band_energy(4, angle)) < mp.mpf(10)**(-25)

# exact diagonalization without repulsion must give the same energy
free_ring = build_ring(8, 4, 0.0, DELTA)
assert abs(ground_energy(free_ring, 0.7) - float(band_energy(4, angle))) < 1e-10

print("filled band: cells, E''(0) [t], mesh error [t], E''/asymptotic law")
for cells in (10, 20, 40, 80):
    curv = band_curvature(cells)
    error = band_energy(cells, mp.mpf(0)) - cells * bulk
    law = ((-1)**(cells + 1) * mp.sqrt(2 * mp.sinh(kappa) / mp.pi / cells)
           * mp.exp(-kappa * cells))
    ratio = curv / law
    print(f"  {cells:3d} {float(curv): .6e} {float(error): .6e} {float(ratio):.6f}")
    assert abs(curv / error + 1) < 1e-3
    assert abs(ratio - 1) < 1.0 / cells
    if cells == 10:
        band_curv10 = float(curv)
correction = float(80 * (ratio - 1))
predicted = float(mp.mpf(3) / 8 * mp.coth(kappa))
print(f"1/N correction: from 80 cells {correction:.4f}, formula {predicted:.4f}")
assert abs(correction - predicted) < 0.02

# ---------- metal of independent electrons ----------
SITES, ELECTRONS, TWISTS = 50, 25, 5


def metal_energy(theta):
    k = (2 * np.pi * np.arange(SITES) + np.atleast_1d(theta)[:, None]) / SITES
    return np.sort(-2 * np.cos(k), axis=1)[:, :ELECTRONS].sum(axis=1)


k_fermi = np.pi * ELECTRONS / SITES
v_fermi = 2 * np.sin(k_fermi)
metal_bulk = SITES * quad(lambda k: -2 * np.cos(k), -k_fermi, k_fermi)[0] / (2 * np.pi)
e_minus, e_zero, e_plus = metal_energy(np.array([-STEP, 0.0, STEP]))
metal_curv = (e_plus - 2 * e_zero + e_minus) / STEP**2
metal_drude = np.pi * SITES * metal_curv
metal_error = e_zero - metal_bulk
print(f"free metal, {SITES} sites, {ELECTRONS} electrons: v_F = {v_fermi:.6f} t")
print(f"  E''(0) = {metal_curv:.6e} t, D = {metal_drude:.6f} t")
print(f"  mesh error = {metal_error:.6e} t, error/E'' = {metal_error/metal_curv:.5f}")
exact_drude = 2 * np.pi * np.sin(k_fermi) / (SITES * np.sin(np.pi / SITES))
assert abs(metal_drude / exact_drude - 1) < 1e-4
assert abs(metal_drude / v_fermi - 1) < 2e-3
assert abs(metal_error / metal_curv + np.pi**2 / 6) < 0.01

# ---------- uniform and random sets of twists ----------
grid = 2 * np.pi * np.arange(-2, 3) / TWISTS
metal_grid_error = metal_energy(grid).mean() - metal_bulk
metal_grid_law = -np.pi * v_fermi / (6 * SITES * TWISTS**2)
assert abs(metal_grid_error / metal_grid_law - 1) < 0.01
band_grid_error = mp.fsum(band_energy(10, 2 * mp.pi * s / TWISTS)
                          for s in range(TWISTS)) / TWISTS - 10 * bulk
band_grid_law = 20 * band_coefficient(10 * TWISTS)
assert abs(band_grid_error / band_grid_law - 1) < 1e-10
print(f"{TWISTS} uniform twists, error: metal {metal_grid_error:.4e} t, "
      f"insulator (10 cells) {float(band_grid_error):.4e} t")

random_twists = np.random.default_rng(7).uniform(-np.pi, np.pi, 100000)
k_cells = (2 * np.pi * np.arange(10) + random_twists[:, None]) / 10
band_samples = -np.sqrt(DELTA**2 + 2 + 2 * np.cos(k_cells)).sum(axis=1)
band_noise = band_samples.reshape(-1, TWISTS).mean(axis=1).std()
metal_noise = metal_energy(random_twists).reshape(-1, TWISTS).mean(axis=1).std()
band_noise_law = abs(band_curv10) / np.sqrt(2 * TWISTS)
metal_noise_law = np.pi**2 * metal_curv / (3 * np.sqrt(5 * TWISTS))
print(f"{TWISTS} random twists, standard error: sampled / formula")
print(f"  metal     {metal_noise:.4e} / {metal_noise_law:.4e} t")
print(f"  insulator {band_noise:.4e} / {band_noise_law:.4e} t")
assert abs(band_noise / band_noise_law - 1) < 0.03
assert abs(metal_noise / metal_noise_law - 1) < 0.03

# ---------- interacting insulator ----------
free_means = [twist_harmonics(build_ring(2 * n, n, 0.0, DELTA))[1] / n for n in (3, 4)]
assert max(abs(np.array(free_means) - float(bulk))) < 1e-9

print("interacting insulator: cells, E''(0) [t], E(0)-mean [t], D [t], mean/cell [t]")
curvatures, twist_errors, means, first_harmonics = {}, {}, {}, {}
for cells in (3, 4, 5, 6):
    ring = build_ring(2 * cells, cells, REPULSION, DELTA)
    at_zero, mean, first = twist_harmonics(ring)
    curvatures[cells] = curvature(ring)
    twist_errors[cells] = at_zero - mean
    means[cells] = mean / cells
    first_harmonics[cells] = first
    print(f"  {cells} {curvatures[cells]: .6e} {twist_errors[cells]: .6e} "
          f"{2*np.pi*cells*curvatures[cells]: .6f} {means[cells]:.9f}")
    assert np.sign(curvatures[cells]) == (-1)**(cells + 1)
assert abs(curvatures[6] / twist_errors[6] + 1) < 0.01
for cells in (3, 4, 5):
    rate = np.log(abs(curvatures[cells] / curvatures[cells + 1]))
    drift = means[cells + 1] - means[cells]
    print(f"  {cells}->{cells+1} cells: decay rate of E'' {rate:.4f} per cell, "
          f"change of mean/cell {drift:.3e} t")
    assert rate > 0.5
    assert abs(drift) < abs(twist_errors[cells]) / cells
assert abs(means[4] - means[3]) > 1e-8

# same harmonic from complex twists with imaginary part 0.6 per cell
SHIFT = 0.6
print(f"complex twist, Im(theta) = {SHIFT} N: cells, E_1 real path, E_1 shifted, gap [t]")
for cells in (3, 4, 5):
    ring = build_ring(2 * cells, cells, REPULSION, DELTA)
    angles = 2 * np.pi * np.arange(16) / 16
    lowest, gaps = [], []
    for x in angles:
        matrix = hamiltonian(ring, x + 1j * SHIFT * cells).toarray()
        levels = np.linalg.eigvals(matrix)
        levels = levels[np.argsort(levels.real)]
        lowest.append(levels[0])
        gaps.append(levels[1].real - levels[0].real)
    shifted = np.exp(-SHIFT * cells) * np.mean(np.array(lowest) * np.exp(1j * angles))
    print(f"  {cells} {first_harmonics[cells]: .6e} {shifted.real: .6e} {min(gaps):.4f}")
    assert abs(shifted / first_harmonics[cells] - 1) < 1e-5
    assert min(gaps) > 0.1

# ---------- interacting metal ----------
metal_weights = []
for sites in (6, 10, 14):
    ring = build_ring(sites, sites // 2, REPULSION, 0.0)
    metal_weights.append(np.pi * sites * curvature(ring))
print("interacting metal, D for 6, 10, 14 sites = "
      + ", ".join(f"{d:.5f}" for d in metal_weights) + " t")
assert min(metal_weights) > 1.0
assert abs(metal_weights[2] - metal_weights[1]) < abs(metal_weights[1] - metal_weights[0])

# ---------- curvature, perturbation sum and field pulse ----------
print("10 sites: D from curvature, perturbation sum, pulse; total weight [t]")
for name, stagger in (("metal", 0.0), ("insulator", DELTA)):
    ring = build_ring(10, 5, REPULSION, stagger)
    from_curvature = np.pi * 10 * curvature(ring)
    from_sum, total_weight = perturbation_drude(ring)
    from_pulse, initial_weight = pulse_drude(ring)
    print(f"  {name:9s} {from_curvature:.6f} {from_sum:.6f} {from_pulse:.6f}; "
          f"{total_weight:.6f}")
    assert abs(from_curvature - from_sum) < 2e-5
    assert abs(from_pulse - from_sum) < 5e-5
    assert abs(initial_weight - total_weight) < 5e-5

print("done: every assertion held")
```

Running it gives:

```
Delta = 1.0 t, V = 1.0 t, kappa = 0.962424 per cell
band energy per cell, infinite ring = -1.67760997 t
filled band: cells, E''(0) [t], mesh error [t], E''/asymptotic law
   10 -1.854769e-05  1.854642e-05 1.051659
   20 -8.453901e-10  8.453900e-10 1.025440
   40 -2.579786e-18  2.579786e-18 1.012645
   80 -3.462023e-35  3.462023e-35 1.006305
1/N correction: from 80 cells 0.5044, formula 0.5031
free metal, 50 sites, 25 electrons: v_F = 2.000000 t
  E''(0) = 1.274078e-02 t, D = 2.001317 t
  mesh error = -2.095360e-02 t, error/E'' = -1.64461
5 uniform twists, error: metal -8.3777e-04 t, insulator (10 cells) 3.0431e-23 t
5 random twists, standard error: sampled / formula
  metal     8.3627e-03 / 8.3831e-03 t
  insulator 5.8430e-06 / 5.8653e-06 t
interacting insulator: cells, E''(0) [t], E(0)-mean [t], D [t], mean/cell [t]
  3  1.770611e-02 -1.817283e-02  0.333752 -1.541348966
  4 -4.285575e-03  4.254271e-03 -0.107708 -1.541115474
  5  1.028792e-03 -1.030915e-03  0.032320 -1.541098318
  6 -2.582014e-04  2.580649e-04 -0.009734 -1.541096922
  3->4 cells: decay rate of E'' 1.4187 per cell, change of mean/cell 2.335e-04 t
  4->5 cells: decay rate of E'' 1.4269 per cell, change of mean/cell 1.716e-05 t
  5->6 cells: decay rate of E'' 1.3824 per cell, change of mean/cell 1.396e-06 t
complex twist, Im(theta) = 0.6 N: cells, E_1 real path, E_1 shifted, gap [t]
  3 -9.165959e-03 -9.165959e-03 2.3328
  4  2.121928e-03  2.121928e-03 2.4528
  5 -5.158062e-04 -5.158062e-04 2.5292
interacting metal, D for 6, 10, 14 sites = 2.05325, 1.98692, 1.96854 t
10 sites: D from curvature, perturbation sum, pulse; total weight [t]
  metal     1.986918 1.986919 1.986919; 1.997191
  insulator 0.032320 0.032322 0.032318; 1.434322
done: every assertion held
```
